# Zero-Field Muon Polarization in Static Isotropic Lorentzian Fields: a numerical check

```python
"""
Result under test: a muon spin in static, isotropic, Lorentzian local fields
has the zero-field polarization
    G(t) = 1/3 + (2/3) (1 - a t) exp(-a t),
where a is the half width of each component of w = gamma_mu * B.
Randomly placed static dipoles of density n give a = width_factor * n * D,
where D / r^3 is the dipolar precession rate scale at distance r.
The program also sizes what the static model omits for 29Si in silicon.
Working units of the example: nm, microsecond (us), microtesla (uT).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import minimize_scalar

rng = np.random.default_rng(7)
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 dtype=complex)


def lorentz_g(x):
    """Derived polarization as a function of x = a t."""
    return 1 / 3 + 2 / 3 * (1 - x) * np.exp(-x)


def unit_vectors(shape):
    v = rng.normal(size=shape + (3,))
    return v / np.linalg.norm(v, axis=-1, keepdims=True)


# ---- one fixed field: propagate the spin and compare with the cone formula
for _ in range(5):
    w_vec = rng.normal(size=3)
    w_abs = np.linalg.norm(w_vec)
    state = expm(-0.5j * 2.3 * np.tensordot(w_vec, pauli, 1))[:, 0]
    p_z = (state.conj() @ pauli[2] @ state).real
    cos2 = (w_vec[2] / w_abs) ** 2
    assert abs(p_z - cos2 - (1 - cos2) * np.cos(2.3 * w_abs)) < 1e-12


# ---- density from exp(-k), and its one-component marginal (a = 1)
def density(w):
    return 1 / (np.pi**2 * (1 + w * w) ** 2)


for w in (0.3, 1.0, 2.5):
    inverse = quad(lambda k: k * np.sin(k * w) * np.exp(-k), 0, 60,
                   limit=300)[0] / (2 * np.pi**2 * w)
    assert abs(inverse - density(w)) < 1e-8
    marginal = quad(lambda p: 2 * np.pi * p * density(np.hypot(p, w)),
                    0, np.inf)[0]
    assert abs(marginal - 1 / (np.pi * (1 + w * w))) < 1e-8


def product_density(v):
    return np.prod(1 / (np.pi * (1 + np.asarray(v) ** 2)))


anisotropy = (product_density([3, 0, 0])
              / product_density(np.ones(3) * 3 / np.sqrt(3)))
assert anisotropy > 2


# ---- polarization by quadrature over the field magnitude
def quadrature_g(x):
    mean_cos = quad(lambda w: 4 * np.pi * w * w * density(w), 0, np.inf,
                    weight="cos", wvar=x, limit=300)[0]
    return 1 / 3 + 2 / 3 * mean_cos


x_table = (0.5, 1.0, 2.0, 4.0, 8.0)
g_table = [quadrature_g(x) for x in x_table]
assert np.allclose(g_table, [lorentz_g(x) for x in x_table], atol=1e-6)
lowest = minimize_scalar(quadrature_g, bounds=(1, 4), method="bounded")
assert abs(lowest.x - 2) < 0.01
assert abs(lowest.fun - (1 / 3 - 2 / 3 * np.exp(-2))) < 1e-6
slope = (quadrature_g(0.01) - 1) / 0.01
assert abs(slope + 4 / 3) < 0.02   # first-order difference, error of order x

# ---- width from random dipoles: sampled fields against the closed form
width_factor = np.pi**2 / 3 * (1 + np.log(2 + np.sqrt(3)) / (2 * np.sqrt(3)))


def dipole_fields(samples, spins):
    """Fields of the nearest static dipoles of a random gas, n = D = 1."""
    r3 = np.cumsum(rng.exponential(size=(samples, spins)), axis=1)
    r3 *= 3 / (4 * np.pi)
    r_hat = unit_vectors((samples, spins))
    m_hat = unit_vectors((samples, spins))
    dot = np.sum(r_hat * m_hat, axis=-1, keepdims=True)
    return np.sum((3 * dot * r_hat - m_hat) / r3[..., None], axis=1)


fields = np.concatenate([dipole_fields(1000, 200) for _ in range(40)])
fields /= width_factor
magnitude = np.linalg.norm(fields, axis=1)
gas_static = {x: 1 / 3 + 2 / 3 * np.mean(np.cos(magnitude * x))
              for x in (0.5, 1.0, 2.0, 4.0)}
for x, value in gas_static.items():
    assert abs(value - lorentz_g(x)) < 0.012   # sampling error about 0.0024


# ---- exact quantum evolution of a muon and free or pinned spin-1/2 nuclei
def spin_tables(number):
    def embed(matrix, place):
        return np.kron(np.kron(np.eye(2**place), matrix),
                       np.eye(2 ** (number - place)))
    muon = np.array([embed(s, 0) for s in pauli])
    nuclei = np.array([[embed(s / 2, j + 1) for s in pauli]
                       for j in range(number)])
    pairs = np.array([[[muon[p] / 2 @ nuclei[j, q] for q in range(3)]
                       for p in range(3)] for j in range(number)])
    return muon, nuclei, pairs


def quantum_g(tensors, times, tables, pins=None):
    """Muon polarization averaged over the three initial spin axes."""
    muon, nuclei, pairs = tables
    dim = muon.shape[-1]
    ham = (tensors.reshape(-1) @ pairs.reshape(-1, dim * dim))
    ham = ham.reshape(dim, dim)
    if pins is not None:
        ham = ham + np.tensordot(pins, nuclei, 2)
    energy, vec = np.linalg.eigh(ham)
    weight = sum(np.abs(vec.conj().T @ s @ vec) ** 2 for s in muon)
    phase = np.exp(-1j * np.outer(energy, times))
    return np.sum(phase.conj() * (weight @ phase), axis=0).real / (3 * dim)


def dipole_tensor(r_hat, r3):
    outer = r_hat[:, :, None] * r_hat[:, None, :]
    return (np.eye(3) - 3 * outer) / np.asarray(r3)[:, None, None]


def pair_g(ct):
    """Free spin-1/2 pair, ct = coupling times time."""
    return (1 + np.cos(ct) + 2 * np.cos(ct / 2) + 2 * np.cos(1.5 * ct)) / 6


times = np.linspace(0, 9, 31)
one_pair = quantum_g(dipole_tensor(unit_vectors((1,)), [1.0]), times,
                     spin_tables(1))
assert np.allclose(one_pair, pair_g(times), atol=1e-10)
long_times = np.linspace(0, 4 * np.pi, 400, endpoint=False)
pair_tail = np.mean(quantum_g(dipole_tensor(unit_vectors((1,)), [1.0]),
                              long_times, spin_tables(1)))
assert abs(pair_tail - 1 / 6) < 1e-8

# Nuclei pinned strongly, and with unequal strengths, should act over these
# times as a static field of moments along the pinning axes.
tensors = dipole_tensor(unit_vectors((2,)), [1.0, 1.6])
axes = unit_vectors((2,))
pinned = quantum_g(tensors, times, spin_tables(2),
                   axes * np.array([[3000.0], [4100.0]]))
static = np.zeros_like(times)
for s1 in (0.5, -0.5):
    for s2 in (0.5, -0.5):
        w_vec = s1 * tensors[0] @ axes[0] + s2 * tensors[1] @ axes[1]
        static += (1 + 2 * np.cos(np.linalg.norm(w_vec) * times)) / 12
pin_error = np.max(np.abs(pinned - static))
free = quantum_g(tensors, times, spin_tables(2))
free_error = np.max(np.abs(free - static))
assert pin_error < 0.01 and free_error > 0.05

# Dilute gas of free spins, only the nearest few nuclei kept.
# Sampling noise leaves the third decimal of the free-spin means unsettled.
x_late = np.linspace(6, 10, 9)
x_gas = np.concatenate([[2.0], x_late])
free_gas, static_gas = {}, {}
for number in (4, 6):
    tables = spin_tables(number)
    total = np.zeros(len(x_gas))
    for _ in range(300):
        r3 = np.cumsum(rng.exponential(size=number)) * 3 / (4 * np.pi)
        total += quantum_g(dipole_tensor(unit_vectors((number,)), r3),
                           x_gas / (width_factor * np.sqrt(3) / 2), tables)
    free_gas[number] = total / 300
    size = np.linalg.norm(dipole_fields(30000, number), axis=1) / width_factor
    static_gas[number] = np.array(
        [1 / 3 + 2 / 3 * np.mean(np.cos(size * x)) for x in x_gas])
    assert free_gas[number][1:].mean() < static_gas[number][1:].mean() - 0.05

# ---- silicon example: rough material inputs
lattice_nm, fraction, moment_mun, lifetime_us = 0.543, 0.047, 0.555, 2.2
site_nm = lattice_nm * np.sqrt(3) / 4
stray_ut, temperature = 5.0, 10.0
hbar = const.hbar
gamma_mu = 2 * abs(const.value("muon mag. mom.")) / hbar
gamma_n = 2 * moment_mun * const.value("nuclear magneton") / hbar
coupling_si = const.mu_0 / (4 * np.pi) * gamma_mu * gamma_n * hbar
to_atomic = const.m_e / const.e
coupling_au = const.alpha**2 * gamma_mu * gamma_n * to_atomic**2
bohr = const.value("Bohr radius")
hartree = const.value("Hartree energy")
assert abs(coupling_au * bohr**3 * hartree / hbar / coupling_si - 1) < 1e-6
coupling = coupling_si * 1e21               # nm^3 / us
strength = coupling * np.sqrt(3) / 2        # D for the static moment
density_nm = fraction * 8 / lattice_nm**3
rate = width_factor * density_nm * strength
width_ut = rate * 1e6 / gamma_mu * 1e6
dip_us = 2 / rate

# Static average on the lattice, random occupation of the sites, muon at the
# tetrahedral site; sites beyond the cutoff radius enter as a continuum.
cells = np.arange(-9, 10)
grid = np.array(np.meshgrid(cells, cells, cells)).reshape(3, -1).T
basis = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]]) / 4
basis = np.concatenate([basis, basis + 0.25])
sites = (grid[:, None, :] + basis[None]).reshape(-1, 3) - 0.5
sites *= lattice_nm
distance = np.linalg.norm(sites, axis=1)
radius = 4.0
sites, distance = sites[distance < radius], distance[distance < radius]
assert abs(distance.min() - site_nm) < 1e-9
node, node_weight = np.polynomial.legendre.leggauss(10)
cos_t, cos_w = (node + 1) / 2, node_weight / 2
phi_a = (np.arange(10) + 0.5) * np.pi / 20
ct, pa = np.meshgrid(cos_t, phi_a, indexing="ij")
st = np.sqrt(1 - ct**2)
directions = np.stack([st * np.cos(pa), st * np.sin(pa), ct], -1).reshape(-1, 3)
direction_w = np.repeat(cos_w, 10) / 10
projection = directions @ (sites / distance[:, None]).T
shape = np.sqrt(1 + 3 * projection**2) / distance**3


def lattice_g(t, occupation):
    """1/3 + 2/3 d/dt [t phi(t)], with phi averaged over directions."""
    def t_phi(s):
        factor = np.sinc(strength * s * shape / np.pi) - 1
        log_phi = np.sum(np.log1p(occupation * factor), axis=1)
        outside = (4 * np.pi * occupation * 8 / lattice_nm**3
                   * (strength * s) ** 2 / (9 * radius**3))
        return s * (direction_w @ np.exp(log_phi - outside))
    step = 1e-3 * t
    return 1 / 3 + 2 / 3 * (t_phi(t + step) - t_phi(t - step)) / (2 * step)


low_fraction = 0.005
low_rate = rate * low_fraction / fraction
dilute_error = max(abs(lattice_g(x / low_rate, low_fraction) - lorentz_g(x))
                   for x in (1.0, 2.0))
assert dilute_error < 0.015
window = (10.0, 100.0, dip_us)
lattice_values = [lattice_g(t, fraction) for t in window]
assert lattice_values[0] > lorentz_g(rate * 10)
early_ratio = (1 - lattice_g(2.0, fraction)) / (1 - lattice_g(1.0, fraction))
assert abs(early_ratio - 4) < 0.05          # quadratic start on a lattice

# One nearest 29Si nucleus: free quantum spin against static moment.
pair_rate = coupling / site_nm**3


def static_pair(t):
    return quad(lambda u: 1 / 3 + 2 / 3 * np.cos(
        strength * t / site_nm**3 * np.sqrt(1 + 3 * u * u)), 0, 1)[0]


pair_free_10, pair_static_10 = pair_g(pair_rate * 10), static_pair(10.0)
assert abs(pair_free_10 - pair_static_10) < 0.1 * (1 - pair_static_10)

# Stray field along the initial spin: sampled tail against quadrature.
stray = stray_ut / width_ut
shifted = fields + np.array([0, 0, stray])
tail_sampled = np.mean(shifted[:, 2] ** 2 / np.sum(shifted**2, axis=1))
node, node_weight = np.polynomial.legendre.leggauss(200)
angle = (node + 1) * np.pi / 4
w_grid, u_grid = np.tan(angle)[:, None], node[None, :]
ratio = (w_grid * u_grid + stray) ** 2 / (
    w_grid**2 + stray**2 + 2 * w_grid * u_grid * stray)
tail_stray = (node_weight * np.sin(angle) ** 2) @ ratio @ node_weight / 2
assert abs(tail_stray - tail_sampled) < 0.01

print("GENERAL RESULT (dimensionless, x = a t)")
for x, value in zip(x_table, g_table):
    print(f"G by quadrature at x = {x:.1f}: {value:.5f}")
print(f"position of minimum x: {lowest.x:.3f}")
print(f"value at minimum: {lowest.fun:.5f}")
print(f"product density, axis/diagonal at |w| = 3a: {anisotropy:.2f}")
print(f"width factor a/(n D): {width_factor:.4f}")
for x in (1.0, 2.0, 4.0):
    print(f"G from sampled static dipoles, x = {x:.1f}: {gas_static[x]:.3f}")
print("NUCLEAR RESPONSE (dimensionless)")
print(f"long-time mean, one free spin-1/2 pair: {pair_tail:.5f}")
print(f"largest deviation from fixed-axis moments, pinned: {pin_error:.5f}")
print(f"largest deviation from fixed-axis moments, free: {free_error:.3f}")
for number in (4, 6):
    q, s = free_gas[number], static_gas[number]
    print(f"{number} nearest nuclei, x = 2: free {q[0]:.3f}, static {s[0]:.3f}")
    print(f"{number} nearest nuclei, mean x = 6-10: free {q[1:].mean():.3f}, "
          f"static {s[1:].mean():.3f}")
print("SILICON EXAMPLE, rough inputs")
print(f"lattice constant: {lattice_nm:.3f} nm")
print(f"29Si fraction: {fraction:.3f}")
print(f"29Si moment (magnitude): {moment_mun:.3f} nuclear magnetons")
print(f"muon lifetime: {lifetime_us:.1f} us")
print(f"muon gyromagnetic ratio: {gamma_mu * 1e-12:.6f} rad/(us uT)")
print(f"29Si density n: {density_nm:.3f} nm^-3")
print(f"static dipole strength D: {strength:.3e} nm^3/us")
print(f"Lorentzian half width a: {rate:.5f} us^-1")
print(f"field half width: {width_ut:.2f} uT")
print(f"energy hbar a: {hbar * rate * 1e6 / const.e:.2e} eV")
print(f"time of minimum 2/a: {dip_us:.0f} us")
print(f"log10 of muon fraction alive then: "
      f"{-dip_us / lifetime_us / np.log(10):.0f}")
print(f"muon fraction alive at 10 us: {np.exp(-10 / lifetime_us):.4f}")
print("NEGLECTED EFFECTS IN THE EXAMPLE")
print(f"nearest site distance: {site_nm:.4f} nm")
for t, value in zip(window, lattice_values):
    print(f"G at {t:.0f} us: Lorentzian {lorentz_g(rate * t):.4f}, "
          f"lattice {value:.4f}")
print(f"lattice loss ratio, 2 us to 1 us: {early_ratio:.3f}")
print(f"larger lattice error of two sampled times, fraction {low_fraction}: {dilute_error:.4f}")
print(f"nearest-pair coupling C: {pair_rate:.4f} us^-1")
print(f"one nearest 29Si, G at 10 us: free {pair_free_10:.4f}, "
      f"static {pair_static_10:.4f}")
print(f"nuclear-nuclear time scale, rough: "
      f"{gamma_mu / gamma_n / rate:.0f} us")
print(f"tail with {stray_ut:.0f} uT stray field along spin: {tail_stray:.3f}")
print(f"hbar a/(k T) at {temperature:.0f} K: "
      f"{hbar * rate * 1e6 / (const.k * temperature):.1e}")
print("no test failed")
```

It prints:

```
GENERAL RESULT (dimensionless, x = a t)
G by quadrature at x = 0.5: 0.53551
G by quadrature at x = 1.0: 0.33333
G by quadrature at x = 2.0: 0.24311
G by quadrature at x = 4.0: 0.29670
G by quadrature at x = 8.0: 0.33177
position of minimum x: 2.000
value at minimum: 0.24311
product density, axis/diagonal at |w| = 3a: 6.40
width factor a/(n D): 4.5406
G from sampled static dipoles, x = 1.0: 0.334
G from sampled static dipoles, x = 2.0: 0.244
G from sampled static dipoles, x = 4.0: 0.297
NUCLEAR RESPONSE (dimensionless)
long-time mean, one free spin-1/2 pair: 0.16667
largest deviation from fixed-axis moments, pinned: 0.00000
largest deviation from fixed-axis moments, free: 0.613
4 nearest nuclei, x = 2: free 0.193, static 0.261
4 nearest nuclei, mean x = 6-10: free 0.148, static 0.326
6 nearest nuclei, x = 2: free 0.198, static 0.258
6 nearest nuclei, mean x = 6-10: free 0.144, static 0.327
SILICON EXAMPLE, rough inputs
lattice constant: 0.543 nm
29Si fraction: 0.047
29Si moment (magnitude): 0.555 nuclear magnetons
muon lifetime: 2.2 us
muon gyromagnetic ratio: 0.000852 rad/(us uT)
29Si density n: 2.348 nm^-3
static dipole strength D: 4.135e-04 nm^3/us
Lorentzian half width a: 0.00441 us^-1
field half width: 5.18 uT
energy hbar a: 2.90e-12 eV
time of minimum 2/a: 454 us
log10 of muon fraction alive then: -90
muon fraction alive at 10 us: 0.0106
NEGLECTED EFFECTS IN THE EXAMPLE
nearest site distance: 0.2351 nm
G at 10 us: Lorentzian 0.9431, lattice 0.9779
G at 100 us: Lorentzian 0.5732, lattice 0.5331
G at 454 us: Lorentzian 0.2431, lattice 0.2088
lattice loss ratio, 2 us to 1 us: 3.997
larger lattice error of two sampled times, fraction 0.005: 0.0047
nearest-pair coupling C: 0.0367 us^-1
one nearest 29Si, G at 10 us: free 0.9340, static 0.9339
nuclear-nuclear time scale, rough: 3633 us
tail with 5 uT stray field along spin: 0.424
hbar a/(k T) at 10 K: 3.4e-09
no test failed
```
